\section*{The steam limit for converting alumina to nitride in ammonia}

\section{The problem}

Alumina is heated in ammonia. Nitrogen enters the solid, oxygen leaves it as steam, and the product is aluminium nitride:
\begin{equation}
\mathrm{Al_2O_3(s)+2\,NH_3(g)\rightleftharpoons 2\,AlN(s)+3\,H_2O(g)} .
\label{reaction}
\end{equation}
Let $a$ be the partial pressure of ammonia at the solid surface and $w$ that of steam. The equilibrium constant $K$ of reaction \eqref{reaction} is dimensionless and refers to the standard pressure $p^\circ=1$ bar. Find the largest $w$ at which alumina can still be converted, in terms of $a$ and $K$. Evaluate it for $K=10^{-6}$ at 1500 K and for ammonia pressures of 0.1, 1 and 10 bar.

The value of $K$ is a round model parameter, not a measured property of alumina. Pressures are given in bar, the natural unit here.

The gases are taken as ideal. The solids are pure, with unit activity, and the effects of pressure and surface energy on them are neglected. Nitrogen is exchanged through ammonia alone; any $\mathrm{N_2}$ and $\mathrm{H_2}$ present are inert. At first, no solid of intermediate composition is considered.

\section{A tempting solution}

When hydrogen reduces a simple oxide to a solid metal, each molecule of $\mathrm{H_2}$ removes one oxygen atom and becomes one molecule of steam. At a given temperature the boundary is then a fixed ratio of steam to hydrogen, whatever the total pressure of the ideal gas. It is natural to carry this over to ammonia. Three oxygen atoms leave per formula unit of alumina, so one assigns a factor $w/a$ to each of them and writes
\begin{equation}
\left(\frac{w}{a}\right)^3=K,
\qquad w=K^{1/3}a .
\label{wrong}
\end{equation}
With $K^{1/3}=0.01$, the permitted steam would be 1\% of the ammonia pressure in all three cases: 0.001, 0.01 and 0.1 bar.

The middle value happens to be right. The other two are wrong, and a change of standard pressure shows that the formula cannot be general. A pressure ratio does not depend on $p^\circ$, so the constant in \eqref{wrong} would have to be independent of $p^\circ$ too. But reaction \eqref{reaction} turns two gas molecules into three, and its equilibrium constant does depend on $p^\circ$. Equation \eqref{wrong} would therefore give a different physical limit for each choice of standard state.

The fault is the exponent of $a$. Removing three oxygen atoms takes two ammonia molecules, not three, because each ammonia molecule brings three hydrogen atoms and each steam molecule carries away two. The correct exponents follow from the balanced reaction and the free energy.

\section{The right solution}

\subsection{Balancing the reaction}

Let the coefficients of alumina, ammonia, nitride and steam be $c_1,c_2,c_3,c_4$. Conservation of Al, O, N and H requires
\begin{equation}
2c_1=c_3,\qquad 3c_1=c_4,\qquad c_2=c_3,\qquad 3c_2=2c_4 .
\end{equation}
With $c_1=1$, the first three conditions give $c_3=2$, $c_4=3$ and $c_2=2$. The fourth then reads $6=6$. The coefficients $1,2,2,3$ are thus unique up to a common factor.

\subsection{The slope of the free energy}

Let $\xi$ be the extent of reaction in moles. When it grows by $d\xi$, the amounts change by
\begin{equation}
dn_{\rm ox}=-d\xi,\quad dn_a=-2\,d\xi,\quad
dn_{\rm nit}=2\,d\xi,\quad dn_w=3\,d\xi ,
\end{equation}
where the subscripts denote oxide, ammonia, nitride and steam. The total Gibbs energy is $G=\sum_i n_i\mu_i$, so that
\begin{equation}
dG=\sum_i\mu_i\,dn_i+\sum_i n_i\,d\mu_i .
\label{dG}
\end{equation}
The second sum vanishes at constant temperature and total pressure $P$. The solids do not contribute to it, since their chemical potentials are constant. For a gas species,
\begin{equation}
\mu_i=\mu_i^\circ+RT\ln\frac{p_i}{p^\circ},
\qquad p_i=\frac{n_i}{n}P,\qquad n=\sum_{\rm gas}n_i ,
\end{equation}
and therefore
\begin{equation}
\sum_{\rm gas}n_i\,d\mu_i
=RT\sum_{\rm gas}n_i\left(\frac{dn_i}{n_i}-\frac{dn}{n}\right)
=RT\,(dn-dn)=0 .
\end{equation}
This is the Gibbs--Duhem relation for the mixture. It also holds when inert gas is present, provided that gas is counted in $n$.

The first sum in \eqref{dG} gives
\begin{align}
\left(\frac{\partial G}{\partial\xi}\right)_{T,P}
&=2\mu_{\rm nit}+3\mu_w-\mu_{\rm ox}-2\mu_a \nonumber\\
&=\Delta G^\circ+3RT\ln\frac{w}{p^\circ}-2RT\ln\frac{a}{p^\circ}
\nonumber\\
&=\Delta G^\circ+RT\ln Q,
\qquad Q=\frac{(w/p^\circ)^3}{(a/p^\circ)^2} ,
\label{slope}
\end{align}
where $\Delta G^\circ=2\mu_{\rm nit}^\circ+3\mu_w^\circ-\mu_{\rm ox}^\circ-2\mu_a^\circ$. The equilibrium constant is defined by $\Delta G^\circ=-RT\ln K$, so the slope is $RT\ln(Q/K)$.

\subsection{The limit}

A spontaneous change at fixed $T$ and $P$ lowers $G$. Nitridation therefore has a driving force when the slope is negative, that is, when $Q<K$. Multiplying this condition by the positive quantity $(a/p^\circ)^2$ gives
\begin{equation}
\left(\frac{w}{p^\circ}\right)^3
<K\left(\frac{a}{p^\circ}\right)^2 .
\end{equation}
The cube root is an increasing function, so it preserves the inequality:
\begin{equation}
\boxed{\;w<w_{\max}=p^\circ K^{1/3}
\left(\frac{a}{p^\circ}\right)^{2/3}\;}
\label{result}
\end{equation}
At $w=w_{\max}$ the two solids coexist with the gas. Above it the slope is positive, and any nitride present tends to return to alumina, releasing ammonia.

The equivalent form $w_{\max}^3=Kp^\circ a^2$ removes the earlier difficulty. Since $Q$ is proportional to $1/p^\circ$, so is $K$, and the product $Kp^\circ$ does not depend on the standard pressure.

The equilibrium is a minimum of $G$. In a closed mixture at fixed $P$, $Q$ is proportional to $n_w^3P/(n_a^2n)$, and $dn/d\xi=3-2=1$. Hence
\begin{equation}
\frac{d\ln Q}{d\xi}=\frac{9}{n_w}+\frac{4}{n_a}-\frac1n>0,
\end{equation}
because $n\ge n_w$. The slope of $G$ rises steadily with $\xi$ and can vanish at one point at most. Direct numerical minimization of $G$, started from dry and from wet gas, confirms \eqref{result} to within one part in $10^4$ of the steam pressure. The reaction ran forward in some of these tests and backward in others.

\section{Reading the numbers}

For the model constant, $RT=12.47$ kJ/mol and
\begin{equation}
\Delta G^\circ=-RT\ln(10^{-6})=172.3\ \text{kJ/mol}.
\end{equation}
This positive value does not forbid nitridation. It describes a gas with both partial pressures at 1 bar. As $w$ tends to zero at fixed $a$, $\ln Q$ tends to $-\infty$, so sufficiently dry ammonia has a driving force for conversion at any finite $\Delta G^\circ$.

The three limits are
\begin{align}
a=0.1\ \text{bar}:&\quad w_{\max}=0.01\times0.1^{2/3}=0.00215\ \text{bar},\nonumber\\
a=1\ \text{bar}:&\quad w_{\max}=0.01\ \text{bar}=1000\ \text{Pa},\nonumber\\
a=10\ \text{bar}:&\quad w_{\max}=0.01\times10^{2/3}=0.0464\ \text{bar}.
\end{align}
The ratio of the tempting answer to the correct one is
\begin{equation}
\frac{K^{1/3}a}{w_{\max}}=\left(\frac{a}{p^\circ}\right)^{1/3}.
\end{equation}
The two agree at 1 bar because $a/p^\circ=1$ there. At 10 bar the tempting formula permits too much steam by a factor of about 2.15; at 0.1 bar it permits too little by the same factor.

More ammonia raises the permitted steam pressure but lowers the permitted fraction of steam:
\begin{equation}
\frac{w_{\max}}{a}=\left(\frac{Kp^\circ}{a}\right)^{1/3}.
\end{equation}
The ratio falls from 0.0215 at 0.1 bar to 0.00464 at 10 bar. Compressing a gas of fixed composition therefore works against nitridation, as expected for a reaction that increases the number of gas molecules. In the opposite limit the ratio reaches one at $a=Kp^\circ$, here $10^{-6}$ bar. At still lower ammonia pressures the gas may contain more steam than ammonia and yet nitride.

The cube root also softens errors in the thermochemistry. If $\Delta G^\circ$ rises by $D$, then $K$ is multiplied by $e^{-D/RT}$ and the limit by $e^{-D/(3RT)}$. For $D=10$ kJ/mol,
\begin{equation}
\exp\left(-\frac{10}{3\times12.47}\right)=0.765 ,
\end{equation}
and the limit at 1 bar of ammonia drops from 0.0100 to 0.00765 bar.

If the solids are not pure, their activities $\alpha_{\rm ox}$ and $\alpha_{\rm nit}$ add $RT\ln(\alpha_{\rm nit}^2/\alpha_{\rm ox})$ to the slope. The limit is then multiplied by $(\alpha_{\rm ox}/\alpha_{\rm nit}^2)^{1/3}$.

\section{Ammonia that has cracked}

The pressure $a$ in \eqref{result} is that of the ammonia surviving at the surface, not that of the gas supplied. Hot ammonia can crack by
\begin{equation}
\mathrm{2\,NH_3\rightarrow N_2+3\,H_2}.
\label{crack}
\end{equation}
If a fraction $x$ of one mole cracks, there remain $1-x$ moles of ammonia, with $x/2$ of nitrogen and $3x/2$ of hydrogen. The total is $1+x$. Let $P_d$ be the pressure of this gas without its steam. Then
\begin{equation}
a=P_d\frac{1-x}{1+x},
\qquad
\frac{w_{\max}(x)}{w_{\max}(0)}
=\left(\frac{1-x}{1+x}\right)^{2/3}.
\end{equation}
For $P_d=1$ bar and $x=0.9$, the surviving ammonia has a pressure of $0.1/1.9=0.0526$ bar. The factor is 0.140, and the steam limit falls to 0.00140 bar. Using the supplied pressure would overestimate the limit about sevenfold.

This result rests on the inertness of $\mathrm{N_2}$ and $\mathrm{H_2}$. Suppose instead that the solid can also exchange nitrogen with them. Subtracting \eqref{crack} from \eqref{reaction} gives
\begin{equation}
\mathrm{Al_2O_3+N_2+3\,H_2\rightleftharpoons2\,AlN+3\,H_2O},
\end{equation}
with equilibrium constant $K/K_c$, where $K_c$ belongs to \eqref{crack}. Its reaction quotient is $Q/Q_c$, with
\begin{equation}
Q_c=\frac{(p_{\rm N_2}/p^\circ)(p_{\rm H_2}/p^\circ)^3}{(a/p^\circ)^2}.
\end{equation}
This route forms nitride when $Q/Q_c<K/K_c$, or $Q<KQ_c/K_c$. At fixed $a$, $Q$ is proportional to $w^3$, so the steam limit of this route is
\begin{equation}
w_{\max}'=w_{\max}\left(\frac{Q_c}{K_c}\right)^{1/3}.
\end{equation}
The two limits coincide when the gas is in internal equilibrium, $Q_c=K_c$. Ammonia that has not finished cracking has $Q_c<K_c$, and then $w_{\max}'<w_{\max}$. Between the two limits, ammonia can form the nitride while steam can destroy it by releasing nitrogen and hydrogen. The net result there depends on rates, and \eqref{result} no longer guarantees that the nitride survives. The gap can be wide: for real ammonia at 1500 K, $K_c$ is of order $10^8$, and in the example above with $x=0.9$ the limit $w_{\max}'$ is roughly two hundred times smaller than $w_{\max}$. The inertness of $\mathrm{N_2}$ and $\mathrm{H_2}$ is thus a strong assumption at this temperature. If cracking ran to equilibrium at $P_d=1$ bar, only about $2\times10^{-5}$ bar of ammonia would survive and the steam limit would be about $7\times10^{-6}$ bar. The ammonia pressures of 0.1 to 10 bar used above can be held at 1500 K only while cracking is slow.

\section{Steam made by the reaction itself}

Even a perfectly dry feed becomes wet as it reacts. Consider dry, uncracked ammonia at constant total pressure $P$, and let $u$ be the fraction consumed by nitridation before the gas leaves. Each portion of gas is assumed to be uniform in composition. One mole fed leaves $1-u$ moles of ammonia and $3u/2$ of steam, a total of $1+u/2$. Thus
\begin{equation}
a=P\frac{1-u}{1+u/2},\qquad
w=P\frac{3u/2}{1+u/2}.
\end{equation}
The most that can be consumed brings the gas to equilibrium, $w^3=Kp^\circ a^2$:
\begin{equation}
P^3\frac{(3u/2)^3}{(1+u/2)^3}
=Kp^\circ P^2\frac{(1-u)^2}{(1+u/2)^2}.
\end{equation}
Multiplying by $(1+u/2)^2$ and dividing by $P^2p^\circ(1-u)^2$ yields
\begin{equation}
\frac{P}{p^\circ}\,
\frac{(3u/2)^3}{(1-u)^2(1+u/2)}=K .
\label{feed}
\end{equation}
The left side increases with $u$: both $u/(1+u/2)$ and $1/(1-u)$ increase, and so does the remaining factor $u^2$. The root is therefore unique and is the largest possible utilization. Since each mole of alumina consumes two moles of ammonia, at least $2/u$ moles must be fed for each mole converted.

When $K$ is small compared with $P/p^\circ$, $u$ is small. To leading order \eqref{feed} gives
\begin{equation}
u_0=\frac23\left(\frac{Kp^\circ}{P}\right)^{1/3}.
\end{equation}
At $P=1$ bar this is 0.00667, and the full equation gives 0.00664. The gas leaves with 0.990 bar of ammonia and 0.00993 bar of steam. This steam pressure is slightly below 0.01 bar because the ammonia pressure is slightly below 1 bar.

The minimum feed is 301 moles of ammonia per mole of alumina, whereas $2/u_0=300$. The next order explains the difference. The cube root of \eqref{feed} is
\begin{equation}
u=u_0(1-u)^{2/3}(1+u/2)^{1/3}
\simeq u_0\left(1-\frac{2u}{3}+\frac{u}{6}\right)
=u_0\left(1-\frac u2\right),
\end{equation}
so that
\begin{equation}
\frac2u\simeq\frac{2}{u_0}\left(1+\frac u2\right)
\simeq\frac2{u_0}+1 .
\end{equation}
To leading order the required feed is $3(P/Kp^\circ)^{1/3}$, which grows with pressure. High pressure raises the steam limit but uses each mole of ammonia less well. These are thermodynamic minima for undiluted ammonia in a single pass: slow reaction, or slow escape of steam from the surface, increases the feed. An inert diluent acts like a lower pressure. With $N$ moles of it per mole of ammonia, $1+u/2$ in \eqref{feed} becomes $1+N+u/2$, and for $N=9$ at 1 bar the minimum falls to about 141 moles.

\section{When an oxynitride intervenes}

A solid of intermediate composition can change the answer. Take a single oxynitride of fixed composition, written per two aluminium atoms as $\mathrm{Al_2O_{3(1-y)}N_{2y}}$ with $0<y<1$. Let its free energy lie $\delta$ below the straight line between the end members:
\begin{equation}
g=(1-y)\mu_{\rm ox}^\circ+2y\mu_{\rm nit}^\circ-\delta .
\end{equation}
It forms from alumina by taking up $2y$ molecules of ammonia and releasing $3y$ of steam, which balances hydrogen since $6y=6y$. The Gibbs energy of this step is
\begin{align}
g-\mu_{\rm ox}^\circ+3y\mu_w-2y\mu_a
&=y\left(2\mu_{\rm nit}^\circ-\mu_{\rm ox}^\circ
+3\mu_w-2\mu_a\right)-\delta\nonumber\\
&=yA-\delta,\qquad A=RT\ln\frac QK .
\end{align}
Relative to alumina in the same gas, the three solids therefore have energies $0$ (oxide), $yA-\delta$ (oxynitride) and $A$ (nitride). The lowest is stable. The oxynitride lies below the oxide when $A<\delta/y$. The nitride lies below the oxynitride when
\begin{equation}
A<yA-\delta
\quad\Longleftrightarrow\quad
A<-\frac{\delta}{1-y}.
\end{equation}
At fixed $a$, $A=3RT\ln(w/w_{\max})$. For $\delta>0$ the two boundaries are thus
\begin{align}
w_{\rm onset}&=w_{\max}\exp\left(\frac{\delta}{3yRT}\right),\\
w_{\rm AlN}&=w_{\max}\exp\left(-\frac{\delta}{3(1-y)RT}\right).
\end{align}
Nitrogen uptake begins at a steam pressure above the direct limit, but complete conversion needs one below it. Between the boundaries the stable solid is the oxynitride. The direct limit \eqref{result} lies inside this interval and describes a metastable balance, relevant if the oxynitride fails to form.

As a model, take $y=0.2$ and $\delta=0.12\,RT=1.50$ kJ/mol at $a=1$ bar. These values are illustrative. The real spinel oxynitride of similar composition has a range of compositions and is reported stable only above about 1900 K, so at 1500 K it corresponds to the case $\delta<0$ treated below. The exponents are $0.12/0.6=0.20$ and $0.12/2.4=0.05$, giving
\begin{equation}
w_{\rm onset}=0.0122\ \text{bar},\qquad
w_{\rm AlN}=0.00951\ \text{bar}.
\end{equation}
The onset moves further than the completion limit because $y$ is smaller than $1-y$: the same stabilization is shared among fewer exchanged atoms on the oxide side.

If $\delta<0$, the oxynitride would need $A<\delta/y<0$ to lie below the oxide and $A>-\delta/(1-y)>0$ to lie below the nitride. Both cannot hold, so it is never the stable phase and \eqref{result} stands. A numerical scan over steam pressure, comparing the free energies of all three solids, confirms the phase sequence for one positive and one negative value of $\delta$. For the negative value, the single boundary found by the scan agrees with \eqref{result}.

\section*{Table of computed values}
\begin{verbatim}
Coefficients Al2O3, NH3, AlN, H2O: [1, 2, 2, 3]
Model equilibrium constant K: 1.0e-06 (dimensionless)
Cube root of K: 0.01000 (dimensionless)
Model temperature: 1500 K
Thermal energy RT: 12.472 kJ/mol
Reaction Gibbs energy: 172.30 kJ/mol
Ammonia pressure: 0.1 bar
  maximum steam pressure: 0.002154 bar
  steam/ammonia ratio at limit: 0.021544
Ammonia pressure: 1.0 bar
  maximum steam pressure: 0.010000 bar
  steam/ammonia ratio at limit: 0.010000
Ammonia pressure: 10.0 bar
  maximum steam pressure: 0.046416 bar
  steam/ammonia ratio at limit: 0.004642
Steam limit at 1 bar ammonia: 1000.0 Pa
Cracked ammonia fraction: 0.90
Surviving ammonia, 1 bar dry gas: 0.052632 bar
Steam limit after cracking: 0.001404 bar
Cracking factor on steam limit: 0.14044
Rise in reaction Gibbs energy: 10.0 kJ/mol
Factor on steam limit from rise: 0.76546
Steam limit after energy rise: 0.007655 bar
Dry feed total pressure: 1.0 bar
Largest ammonia utilization: 0.006644
Small-utilization estimate: 0.006667
Outlet ammonia pressure: 0.990066 bar
Outlet steam pressure: 0.009934 bar
Minimum ammonia feed: 301.00 mol per mol Al2O3
Oxynitride nitrided fraction y: 0.20
Oxynitride stabilization / RT: 0.12
Oxynitride stabilization: 1.497 kJ/mol
Steam limit for AlN end product: 0.009512 bar
Steam limit for oxynitride onset: 0.012214 bar
\end{verbatim}
